# Thermal, Dingle and spin factors of quantum oscillations from phase smearing: verification in Python

```python
"""
Result under test: smearing the phase of quantum oscillations multiplies
harmonic p by R_T * R_D * R_S, where
  R_T = X/sinh(X),  X = 2 pi^2 p kB T/(hbar wc) = 14.69 p m T/B,
  R_D = exp(-2 pi^2 p kB TD/(hbar wc)),   R_S = cos(pi p g m/2),
and R_S vanishes when p g m is an odd integer.
Symbols: m cyclotron mass in electron masses, wc = e B/(m me), T temperature,
TD Dingle temperature, Gamma = pi kB TD Lorentzian half-width,
tau = hbar/(2 Gamma), g spin factor, theta tilt of the field from the axis
of a cylindrical Fermi surface, for which m = m0/cos(theta).
Energies are in meV, fields in tesla, temperatures in kelvin.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

MEV = 1e-3 * sc.e
KB = sc.k / MEV                                # meV/K
CYC = sc.hbar * sc.e / sc.m_e / MEV            # meV/T for m = 1
MUB = sc.physical_constants["Bohr magneton"][0] / MEV
COEF = 2 * np.pi**2 * sc.k * sc.m_e / (sc.hbar * sc.e)   # T/K

m0, g0, F0, B0, T0, TD0 = 0.4, 2.0, 500.0, 10.0, 1.5, 1.0
kT = KB * T0
gamma = np.pi * KB * TD0
tau = sc.hbar / (2 * gamma * MEV)
mu = CYC * F0 / m0
w0 = CYC * B0 / m0


def factors(p, mass, field=B0, g=g0):
    """Derived formulas: X, R_T, R_D, R_S."""
    x = COEF * p * mass * T0 / field
    return (x, x / np.sinh(x), np.exp(-COEF * p * mass * TD0 / field),
            np.cos(np.pi * p * g * mass / 2))


def level_harmonics(theta, g=g0):
    """Harmonics 1 and 2 from an explicit sum over broadened levels.

    Returned values are divided by the mean density of states and by
    2*(-1)^p, the amplitude without any smearing."""
    w = w0 * np.cos(theta)
    n_fermi = int(round(mu / w))
    n_mu = 32
    frac = np.arange(n_mu) / n_mu
    chem = w * (n_fermi + frac)
    levels = w * (np.arange(2 * n_fermi) + 0.5)
    y = np.arange(-30, 30.01, 0.5)
    weight = 0.5 / (4 * np.cosh(y / 2)**2)
    dos = np.zeros(n_mu)
    for s in (-0.5, 0.5):
        d = (chem[:, None, None] - levels[None, :, None]
             - s * g * MUB * B0 + kT * y[None, None, :])
        lorentz = gamma / np.pi / (d * d + gamma**2)
        dos += lorentz.sum(axis=1) @ weight
    return [(-1)**p * np.mean(dos * np.cos(2 * np.pi * p * frac)) * w / 2
            for p in (1, 2)]


# The numerical constant quoted for X
assert abs(COEF - 14.69) < 0.005

# Fourier transforms of the thermal and Lorentzian distributions
omega_si = sc.e * B0 / (m0 * sc.m_e)
for p in (1, 2, 3):
    lam = 2 * np.pi * p / w0
    thermal = quad(lambda y: np.cos(lam * kT * y) / (4 * np.cosh(y / 2)**2),
                   -50, 50, limit=300, epsabs=1e-11)[0]
    assert abs(thermal - factors(p, m0)[1]) < 1e-8
    life = 2 * quad(lambda e: gamma / np.pi / (e * e + gamma**2),
                    0, np.inf, weight="cos", wvar=lam)[0]
    assert abs(life - factors(p, m0)[2]) < 1e-6
    assert abs(life - np.exp(-np.pi * p / (omega_si * tau))) < 1e-6

# Root-mean-square thermal phase of the fundamental
var = quad(lambda y: y * y / (4 * np.cosh(y / 2)**2), -50, 50, limit=300)[0]
rms_phase = 2 * np.pi * kT / w0 * np.sqrt(var)
assert abs(rms_phase - factors(1, m0)[0] / np.sqrt(3)) < 1e-7

# Product of the three factors against the level sum, at several tilts
for deg in (0.0, 25.0, 50.0):
    th = np.radians(deg)
    summed = level_harmonics(th)
    for p in (1, 2):
        product = np.prod(factors(p, m0 / np.cos(th))[1:])
        assert abs(summed[p - 1] - product) < 1e-5
direct = level_harmonics(0.0)

# Grand potential per Landau-level state: level sum against harmonic series
omega_err = 0.0
for field in (9.7, 10.0, 10.13, 10.3):
    w = CYC * field / m0
    lev = w * (np.arange(int(2 * mu / w)) + 0.5)
    exact, smooth = 0.0, 0.0
    for s in (-0.5, 0.5):
        mus = mu - s * g0 * MUB * field
        exact -= kT * np.logaddexp(0, (mus - lev) / kT).sum()
        smooth += -(mus**2 / 2 + (np.pi * kT)**2 / 6) / w + w / 24
    series = 0.0
    for p in range(1, 61):
        _, rt, _, rs = factors(p, m0, field)
        series += ((-1)**p * w / (np.pi * p)**2 * rt * rs
                   * np.cos(2 * np.pi * p * mu / w))
    omega_err = max(omega_err, abs(exact - smooth - series))
assert omega_err < 1e-7

# Non-parabolic band, F proportional to energy squared: the cyclotron mass
# at mu sets R_T. At fixed kB T/(hbar wc) the complex phase average deviates
# from R_T by an amount falling as 1/N (N = F/B). Unit: hbar wc = 1.
curv = []
y = np.arange(-40, 40.01, 0.05)
weight = 0.05 / (4 * np.cosh(y / 2)**2)
for n_orb in (50, 100):
    mu_d = 2.0 * n_orb
    phase = 2 * np.pi * n_orb * ((1 + y * kT / w0 / mu_d)**2 - 1)
    curv.append(abs(np.sum(weight * np.exp(1j * phase)) - factors(1, m0)[1]))
assert curv[0] < 1e-3 and abs(curv[0] / curv[1] - 2) < 0.02

# Spin-zero angles: search on the level sum, then compare with the odd rule
scan = np.radians(np.arange(0, 76.1, 4))
values = np.array([level_harmonics(t) for t in scan])
zeros = {}
for p in (1, 2):
    found = []
    for i in range(len(scan) - 1):
        if values[i, p - 1] * values[i + 1, p - 1] < 0:
            found.append(np.degrees(brentq(
                lambda t: level_harmonics(t)[p - 1],
                scan[i], scan[i + 1], xtol=1e-7)))
    rule = [np.degrees(np.arccos(p * g0 * m0 / odd)) for odd in range(1, 40, 2)
            if p * g0 * m0 < odd]
    rule = [a for a in rule if a < np.degrees(scan[-1])]
    assert len(found) == len(rule) > 0
    assert np.allclose(found, rule, rtol=0, atol=0.01)
    zeros[p] = (found, rule)

# At a zero of the fundamental the second harmonic has full spin weight
th1 = np.radians(zeros[1][0][0])
with_spin = level_harmonics(th1)
without_spin = level_harmonics(th1, g=0.0)
spin_ratio = with_spin[1] / without_spin[1]
assert abs(with_spin[0]) < 1e-5 and abs(spin_ratio + 1) < 1e-3

print(f"2 pi^2 kB me/(hbar e) = {COEF:.4f} T/K")
print(f"mass m0 = {m0} electron masses, g = {g0}, g*m0 = {g0*m0:.2f}")
print(f"F0 = {F0:.0f} T, B = {B0:.0f} T, T = {T0} K, TD = {TD0} K")
print(f"chemical potential = {mu:.2f} meV, F0/B = {F0/B0:.0f}")
print(f"hbar wc = {w0:.4f} meV")
print(f"kB T = {kT:.4f} meV")
print(f"Zeeman splitting g muB B = {g0*MUB*B0:.4f} meV")
print(f"Zeeman splitting / hbar wc = {g0*MUB*B0/w0:.4f}")
print(f"Lorentzian half-width Gamma = {gamma:.4f} meV")
print(f"lifetime tau = {tau*1e12:.4f} ps, wc*tau = {omega_si*tau:.4f}")
print(f"rms thermal phase, p=1: {rms_phase:.4f} rad")
for p in (1, 2):
    x, rt, rd, rs = factors(p, m0)
    print(f"p={p}: X = {x:.4f}, R_T = {rt:.4f}, R_D = {rd:.4f}, "
          f"R_S = {rs:.4f}")
    print(f"p={p}: product = {rt*rd*rs:.5f}, level sum = {direct[p-1]:.5f}")
print(f"grand potential, largest deviation = {omega_err:.1e} meV")
print(f"curved band |average - R_T|, F/B=50: {curv[0]:.2e}, 100: {curv[1]:.2e}")
for p in (1, 2):
    for a, b in zip(*zeros[p]):
        print(f"spin zero p={p}: level sum {a:.3f} deg, rule {b:.3f} deg, "
              f"m = {m0/np.cos(np.radians(b)):.4f}")
print(f"at first p=1 zero: level-sum harmonic 1 = {abs(with_spin[0]):.1e}")
print(f"at first p=1 zero: level-sum harmonic 2 = {with_spin[1]:.5f}")
print(f"same with g=0: harmonic 2 = {without_spin[1]:.5f}")
print(f"spin factor of harmonic 2 there = {spin_ratio:.4f}")
print("no test failed")
```

Running it gives:

```
2 pi^2 kB me/(hbar e) = 14.6932 T/K
mass m0 = 0.4 electron masses, g = 2.0, g*m0 = 0.80
F0 = 500 T, B = 10 T, T = 1.5 K, TD = 1.0 K
chemical potential = 144.71 meV, F0/B = 50
hbar wc = 2.8942 meV
kB T = 0.1293 meV
Zeeman splitting g muB B = 1.1577 meV
Zeeman splitting / hbar wc = 0.4000
Lorentzian half-width Gamma = 0.2707 meV
lifetime tau = 1.2157 ps, wc*tau = 5.3453
rms thermal phase, p=1: 0.5090 rad
p=1: X = 0.8816, R_T = 0.8813, R_D = 0.5556, R_S = 0.3090
p=1: product = 0.15131, level sum = 0.15131
p=2: X = 1.7632, R_T = 0.6231, R_D = 0.3087, R_S = -0.8090
p=2: product = -0.15560, level sum = -0.15560
grand potential, largest deviation = 2.2e-12 meV
curved band |average - R_T|, F/B=50: 1.14e-04, 100: 5.70e-05
spin zero p=1: level sum 36.870 deg, rule 36.870 deg, m = 0.5000
spin zero p=1: level sum 74.534 deg, rule 74.534 deg, m = 1.5000
spin zero p=2: level sum 57.769 deg, rule 57.769 deg, m = 0.7500
spin zero p=2: level sum 71.337 deg, rule 71.337 deg, m = 1.2500
at first p=1 zero: level-sum harmonic 1 = 6.9e-11
at first p=1 zero: level-sum harmonic 2 = -0.11331
same with g=0: harmonic 2 = 0.11331
spin factor of harmonic 2 there = -1.0000
no test failed
```
